# Transverse Conductivity of a Free-Electron Metal at Short Wavelengths: a program that tests the result

```python
"""Transverse conductivity of a free-electron metal, relaxation-time model.
Result under test, for a field along x varying as exp(i q z - i w t):
  sigma_T = sigma0/(1-i w tau) * 3/(2 a^3) * ((1+a^2) arctan(a) - a),
  a = q l/(1-i w tau),  and  sigma_T -> 3 pi sigma0/(4 q l)  for |a| >> 1.
sigma0: static uniform conductivity; tau: relaxation time; l = vF tau: mean
free path; vF, kF, EF: Fermi speed, wavevector, energy; mu: cosine of the
angle between velocity and q.  In the code ql = q*l and wt = w*tau.
Tests use Hartree atomic units; the worked example uses SI inside.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import solve_banded
from scipy.special import expit

pi = np.pi


def formula(ql, wt):
    """Closed form of sigma_T/sigma0."""
    s = 1 - 1j * wt
    a = ql / s
    return 1.5 * ((1 + a * a) * np.arctan(a) - a) / a**3 / s


def limit(ql):
    """Short-wavelength, low-frequency limit of sigma_T/sigma0."""
    return 3 * pi / (4 * ql)


def harmonics(ql, wt, high_rate=1.0):
    """sigma_T/sigma0 from the Boltzmann equation in angular harmonics
    (L, m=1); harmonics L >= 2 relax at high_rate/tau."""
    size = int(25 * ql) + 60
    L = np.arange(1, size + 1)
    coupling = np.sqrt((L[1:]**2 - 1.0) / (4.0 * L[1:]**2 - 1.0))
    bands = np.zeros((3, size), complex)
    bands[1] = high_rate - 1j * wt
    bands[1, 0] = 1 - 1j * wt
    bands[0, 1:] = 1j * ql * coupling
    bands[2, :-1] = 1j * ql * coupling
    drive = np.zeros(size, complex)
    drive[0] = 1
    return solve_banded((1, 1), bands, drive)[0]


# Thermal three-dimensional k integral, including the prefactor n*tau
kF, tau, q, w = 0.8, 50.0, 0.1, 0.01
EF = kF**2 / 2
kT = 0.002 * EF
x, wx = np.polynomial.legendre.leggauss(200)
k_lo, k_hi = np.sqrt(2 * (EF - 40 * kT)), np.sqrt(2 * (EF + 40 * kT))
k = 0.5 * (k_hi + k_lo) + 0.5 * (k_hi - k_lo) * x
wk = 0.5 * (k_hi - k_lo) * wx
phi = 0.3 + 2 * pi * np.arange(7) / 7
K, M, P = np.meshgrid(k, x, phi, indexing="ij")
weight = wk[:, None, None] * wx[None, :, None] * (2 * pi / 7) * K**2
weight = weight * 2 / (2 * pi)**3 / (4 * kT * np.cosh((K**2 / 2 - EF) / (2 * kT))**2)
vx = K * np.sqrt(1 - M**2) * np.cos(P)
vy = K * np.sqrt(1 - M**2) * np.sin(P)
vz = K * M
response = weight * vx * tau / (1 - 1j * w * tau + 1j * q * vz * tau)
sigma0_au = kF**3 / (3 * pi**2) * tau
k_integral = np.sum(response * vx) / sigma0_au
k_formula = formula(q * kF * tau, w * tau)
assert abs(k_integral / k_formula - 1) < 1e-4      # thermal terms ~ (kT/EF)^2
for other in (np.ones_like(vx), vy, vz):           # density, jy, jz
    assert abs(np.sum(response * other)) < 1e-10 * sigma0_au

# Energy gained along straight paths since the last collision
flight = np.linspace(0, 40, 8001)                  # flight time / tau
mu, wmu = np.polynomial.legendre.leggauss(80)
ql_p, wt_p = 5.0, 0.7
seen = np.exp(1j * (wt_p - ql_p * mu[:, None]) * flight)
gain = cumulative_trapezoid(seen, flight, axis=1, initial=0)
mean_gain = trapezoid(np.exp(-flight) * gain, flight, axis=1)
path_value = 0.75 * np.sum(wmu * (1 - mu**2) * mean_gain)
assert abs(path_value / formula(ql_p, wt_p) - 1) < 3e-4   # time-step error

# Angular harmonics against the closed form
for ql_t, wt_t in ((0.3, 0.0), (1.0, 2.0), (10.0, 0.5), (200.0, 40.0)):
    assert abs(harmonics(ql_t, wt_t) / formula(ql_t, wt_t) - 1) < 1e-7

# Small-a and large-a behaviour
assert abs((1 - harmonics(0.02, 0.0).real) / 0.02**2 - 0.2) < 1e-3
s_t, ql_t = 1 - 0.5j, 200.0
remainder = harmonics(ql_t, 0.5) - limit(ql_t) + 3 * s_t / ql_t**2
third = 3 * pi * s_t**2 / (4 * ql_t**3)
assert abs(remainder / third - 1) < 0.05
# The limit needs w << q vF, not w tau << 1
fast_ok = harmonics(3000.0, 30.0) / limit(3000.0)
assert abs(fast_ok - 1) < 0.02
fast_bad = harmonics(100.0, 1000.0)
assert abs(fast_bad / (1j / 1000.0) - 1) < 0.01
assert abs(fast_bad / limit(100.0) - 1) > 0.5

# Collision details matter at ql = 1 but not in the limit
coll_local = harmonics(1.0, 0.0, 3.0) / harmonics(1.0, 0.0)
coll_limit = harmonics(3000.0, 0.0, 3.0) / harmonics(3000.0, 0.0)
assert abs(coll_local - 1) > 0.05 and abs(coll_limit - 1) < 5e-3


def grazing_share(ql, wt):
    """Share of Re sigma_T carried by electrons with |mu| < 1/(q l)."""
    def density(y):
        return (0.75 / ql * (1 - (y / ql)**2) / (1 - 1j * wt + 1j * y)).real
    return quad(density, -1, 1)[0] / formula(ql, wt).real


assert abs(grazing_share(1e4, 0.0) - 0.5) < 1e-3


def golden_rule(q_au, w_au=1e-6):
    """Collisionless quantum Re sigma_T over the semiclassical limit, with
    orbital coupling only: 1 - (q/2kF)^2.  Coupling of the spin to the
    magnetic field, left out here, would make it 1 + (q/2kF)^2."""
    kz = w_au / q_au - q_au / 2                    # energy conservation
    kp = np.linspace(0, 1.3 * kF, 200001)
    energy = (kp**2 + kz**2) / 2
    change = expit((EF - energy) / kT) - expit((EF - energy - w_au) / kT)
    integral = trapezoid(pi * kp**3 * change, kp)
    sigma = pi / w_au * 2 / (2 * pi)**3 / q_au * integral
    return sigma / (sigma0_au * limit(q_au * kF * tau))


quantum_small, quantum_large = golden_rule(0.01 * kF), golden_rule(kF)
assert abs(quantum_small - 1) < 1e-3
for frac in (0.5, 1.0, 1.5):
    assert abs(golden_rule(frac * kF) - (1 - (frac / 2)**2)) < 1e-3

# Worked example: high-purity indium at 4 K, rough typical values
e, m, hbar = const.e, const.m_e, const.hbar
n = 1.1e29                                         # m^-3, rough
rho_room = 8e-8                                    # ohm m, rough
mfp, freq, temp = 5e-6, 10e9, 4.0                  # chosen
half_gap = 0.2 * e                                 # J, assumed
omega = 2 * pi * freq
kf = (3 * pi**2 * n)**(1 / 3)
vf = hbar * kf / m
ef = m * vf**2 / 2
rho_l = m * vf / (n * e**2)
sigma0 = mfp / rho_l
wt = omega * mfp / vf
delta_cold = np.sqrt(2 / (const.mu_0 * omega * sigma0))
qs = (const.mu_0 * omega * 3 * pi / (4 * rho_l))**(1 / 3)
ql = qs * mfp
full = sigma0 * formula(ql, wt)
lim = sigma0 * limit(ql)
assert abs(sigma0 * harmonics(ql, wt) / full - 1) < 1e-7
second = lim - 3 * sigma0 * (1 - 1j * wt) / ql**2
half_mfp = sigma0 / 2 * formula(ql / 2, wt / 2)
l_room = rho_l / rho_room
delta_room = np.sqrt(2 * rho_room / (const.mu_0 * omega))

# Part of the Fermi sphere where a Bragg plane mixes states strongly:
# |E(k) - E(k-G)| < 2*half_gap, lattice taken as cubic close packed, 3 e/atom
lattice = (12 / n)**(1 / 3)
G = [g for g in itertools.product((-1, 1), repeat=3)]
G += [tuple(sgn * 2 * (i == j) for j in range(3)) for i in range(3) for sgn in (-1, 1)]
G = np.array(G) * 2 * pi / lattice
i = np.arange(40000) + 0.5
cz = 1 - 2 * i / 40000
az = pi * (1 + 5**0.5) * i
pts = kf * np.stack([np.sqrt(1 - cz**2) * np.cos(az),
                     np.sqrt(1 - cz**2) * np.sin(az), cz], axis=1)
split = hbar**2 / (2 * m) * np.abs(2 * pts @ G.T - np.sum(G**2, axis=1))
bragg_share = np.mean(np.any(split < 2 * half_gap, axis=1))

print("TESTS (ratios, no unit)")
print(f"k integral sigma_T/sigma0, ql=4, wt=0.5: {k_integral:.5f}")
print(f"closed form, same case: {k_formula:.5f}")
print(f"path average sigma_T/sigma0, ql=5, wt=0.7: {path_value:.5f}")
print(f"closed form, same case: {formula(ql_p, wt_p):.5f}")
for v in (0.1, 1.0, 10.0, 100.0):
    print(f"ql={v:g}, wt=0: sigma_T/sigma0 {formula(v, 0).real:.5f}, limit {limit(v):.5f}")
print(f"sigma_T/limit at ql=3000, wt=30: {fast_ok:.4f}")
print(f"sigma_T/sigma0 at ql=100, wt=1000: {fast_bad:.3e}")
print(f"limit formula there: {limit(100.0):.3e}")
print(f"higher harmonics relax 3x faster, change factor at ql=1: {coll_local.real:.4f}")
print(f"same at ql=3000: {coll_limit.real:.4f}")
print(f"grazing share |mu|<1/(ql), ql=10000, wt=0: {grazing_share(1e4, 0.0):.4f}")
print(f"quantum (orbital only, no spin)/semiclassical limit at q=0.01 kF: {quantum_small:.5f}")
print(f"quantum (orbital only, no spin)/semiclassical limit at q=kF: {quantum_large:.5f}")
print("EXAMPLE: indium, rough values")
print(f"electron density (rough): {n * 1e-6:.1e} cm^-3")
print(f"temperature: {temp:.0f} K; frequency: {freq / 1e9:.0f} GHz")
print(f"mean free path (chosen): {mfp * 1e6:.1f} um")
print(f"kF: {kf * 1e-9:.2f} nm^-1; vF: {vf:.3e} m/s; EF: {ef / e:.2f} eV")
print(f"relaxation time: {mfp / vf * 1e12:.3f} ps; omega tau: {wt:.4f}")
print(f"sigma0: {sigma0:.3e} S/m")
print(f"sigma0/l: {1 / rho_l:.3e} S/m^2")
print(f"room resistivity (rough) / cold resistivity: {rho_room * sigma0:.0f}")
print(f"classical skin depth, cold: {delta_cold * 1e9:.1f} nm")
print(f"skin-layer wavevector q: {qs * 1e-6:.3f} um^-1; 1/q: {1e9 / qs:.1f} nm")
print(f"q l: {ql:.2f}; omega/(q vF): {wt / ql:.5f}")
print(f"sigma_T full formula: {full:.4e} S/m")
print(f"sigma_T limit: {lim:.4e} S/m")
print(f"sigma_T limit plus next term: {second:.4e} S/m")
print(f"|full|/sigma0: {abs(full) / sigma0:.5f}; Re full/limit: {full.real / lim:.4f}")
print(f"mu0 omega |sigma_T|/q^2: {const.mu_0 * omega * abs(full) / qs**2:.4f}")
print(f"grazing share |mu|<1/(ql): {grazing_share(ql, wt):.4f}")
print(f"room temperature (rough resistivity {rho_room * 1e8:.0f} uohm cm):")
print(f"  l: {l_room * 1e9:.2f} nm; skin depth: {delta_room * 1e9:.0f} nm")
print(f"  l/skin depth: {l_room / delta_room:.5f}")
print("NEGLECTED EFFECTS")
print(f"Bragg-disturbed share of sphere, half-gap {half_gap / e:.1f} eV: {bragg_share:.3f}")
print(f"change of Re sigma_T if l is halved: {100 * (half_mfp.real / full.real - 1):.2f} %")
print(f"kT/EF: {const.k * temp / ef:.2e}; (q/2kF)^2: {(qs / (2 * kf))**2:.2e}")
print(f"displacement/conduction current: {omega * const.epsilon_0 / abs(full):.2e}")
print("every check passed")
```

Running it gives:

```
TESTS (ratios, no unit)
k integral sigma_T/sigma0, ql=4, wt=0.5: 0.42813+0.06224j
closed form, same case: 0.42813+0.06224j
path average sigma_T/sigma0, ql=5, wt=0.7: 0.36157+0.06042j
closed form, same case: 0.36157+0.06042j
ql=0.1, wt=0: sigma_T/sigma0 0.99801, limit 23.56194
ql=1, wt=0: sigma_T/sigma0 0.85619, limit 2.35619
ql=10, wt=0: sigma_T/sigma0 0.20788, limit 0.23562
ql=100, wt=0: sigma_T/sigma0 0.02326, limit 0.02356
sigma_T/limit at ql=3000, wt=30: 0.9995+0.0127j
sigma_T/sigma0 at ql=100, wt=1000: 1.006e-06+1.002e-03j
limit formula there: 2.356e-02
higher harmonics relax 3x faster, change factor at ql=1: 1.0966
same at ql=3000: 1.0007
grazing share |mu|<1/(ql), ql=10000, wt=0: 0.5001
quantum (orbital only, no spin)/semiclassical limit at q=0.01 kF: 0.99997
quantum (orbital only, no spin)/semiclassical limit at q=kF: 0.75000
EXAMPLE: indium, rough values
electron density (rough): 1.1e+23 cm^-3
temperature: 4 K; frequency: 10 GHz
mean free path (chosen): 5.0 um
kF: 14.82 nm^-1; vF: 1.716e+06 m/s; EF: 8.37 eV
relaxation time: 2.914 ps; omega tau: 0.1831
sigma0: 9.032e+09 S/m
sigma0/l: 1.806e+15 S/m^2
room resistivity (rough) / cold resistivity: 723
classical skin depth, cold: 53.0 nm
skin-layer wavevector q: 6.952 um^-1; 1/q: 143.8 nm
q l: 34.76; omega/(q vF): 0.00527
sigma_T full formula: 5.9024e+08+3.9228e+06j S/m
sigma_T limit: 6.1218e+08 S/m
sigma_T limit plus next term: 5.8975e+08+4.1050e+06j S/m
|full|/sigma0: 0.06535; Re full/limit: 0.9642
mu0 omega |sigma_T|/q^2: 0.9642
grazing share |mu|<1/(ql): 0.5129
room temperature (rough resistivity 8 uohm cm):
  l: 6.92 nm; skin depth: 1424 nm
  l/skin depth: 0.00486
NEGLECTED EFFECTS
Bragg-disturbed share of sphere, half-gap 0.2 eV: 0.190
change of Re sigma_T if l is halved: -3.55 %
kT/EF: 4.12e-05; (q/2kF)^2: 5.50e-08
displacement/conduction current: 9.43e-10
every check passed
```
